\section*{Gaussian stationary measure of the one-dimensional KPZ equation on a ring}

\section{Definitions and the statement}

Let $h(x,t)$ be the position of a one-dimensional front, measured along its direction of advance in a frame moving at the speed of a flat front. The front is periodic, $h(x+L,t)=h(x,t)$. The Kardar--Parisi--Zhang (KPZ) equation is
\begin{equation}
\partial_t h=\nu h''+\frac{\lambda}{2}(h')^2+\eta,\qquad
\langle\eta(x,t)\eta(x',t')\rangle=2D\,\delta(x-x')\delta(t-t'),
\label{kpz}
\end{equation}
with Gaussian noise of zero mean, $\nu>0$, $D>0$, and primes for $x$-derivatives. The linear counterpart has $\lambda=0$. The claim is that for every $\lambda$ the law
\begin{equation}
P[h]\propto e^{-S[h]},\qquad S[h]=\frac{\nu}{2D}\int_0^L (h')^2\,dx
\label{gauss}
\end{equation}
is stationary. Three qualifications make this precise.

First, $S$ does not change under $h\to h+\text{const}$, so $P$ cannot be normalized over all heights. It is a law for the slopes, or equivalently for the height relative to its mean. The mean height itself drifts and diffuses.

Second, the nonlinear term does carry a probability current. What vanishes is the divergence of that current in the space of configurations: as much probability enters each region as leaves it.

Third, under (\ref{gauss}) the slope variance at a point is infinite, so $(h')^2$ needs a short-distance cutoff. The two derivations below use different cutoffs. Each proves stationarity at any finite cutoff; convergence of the dynamics as the cutoff is removed is a separate question, not treated here.

\section{First derivation: currents on a lattice}

Divide the ring into $N\ge 3$ cells of length $a=L/N$, with indices modulo $N$, and define $u_i=(h_{i+1}-h_i)/a$. Periodicity gives $\sum_i u_i=0$. Averaging the noise over a cell gives $\langle\eta_i(t)\eta_j(t')\rangle=(2D/a)\delta_{ij}\delta(t-t')$. The lattice equation is $\dot h_i=A_i+N_i+\eta_i$ with
\begin{equation}
A_i=\frac{\nu}{a}(u_i-u_{i-1}),\qquad
N_i=\frac{\lambda}{6}\left(u_i^2+u_iu_{i-1}+u_{i-1}^2\right).
\label{lattice}
\end{equation}
For a smooth front $u_i\simeq u_{i-1}\simeq h'$, so $N_i\to\lambda(h')^2/2$. With $\partial_i=\partial/\partial h_i$, the Fokker--Planck equation is
\begin{equation}
\partial_tP=-\sum_i\partial_iJ_i,\qquad
J_i=(A_i+N_i)P-\frac{D}{a}\partial_iP .
\label{fp}
\end{equation}

The lattice form of (\ref{gauss}) has $S=(\nu a/2D)\sum_j u_j^2$. The height $h_i$ enters two slopes, with $\partial_iu_i=-1/a$ and $\partial_iu_{i-1}=1/a$. Therefore
\begin{equation}
\partial_iS=\frac{\nu a}{2D}\,\frac{-2u_i+2u_{i-1}}{a}
=-\frac{\nu}{D}(u_i-u_{i-1}),
\label{ds}
\end{equation}
and $A_i=-(D/a)\partial_iS$. Since $\partial_iP=-P\,\partial_iS$, the linear and diffusive currents cancel at each site:
\begin{equation}
A_iP-\frac{D}{a}\partial_iP=-\frac{D}{a}P\,\partial_iS+\frac{D}{a}P\,\partial_iS=0 .
\end{equation}
This is detailed balance for $\lambda=0$.

The remaining current is $J_i=N_iP$, which is not zero. Its contribution to $\partial_tP$ is
\begin{equation}
-\sum_i\partial_i(N_iP)=P\left[-\sum_i\partial_iN_i+\sum_iN_i\,\partial_iS\right].
\label{two}
\end{equation}
For the first sum,
\begin{equation}
\partial_iN_i=\frac{\lambda}{6a}\left(-2u_i+u_i-u_{i-1}+2u_{i-1}\right)
=\frac{\lambda}{6a}(u_{i-1}-u_i),
\end{equation}
which sums to zero around the ring. For the second, use $(p^2+pq+q^2)(p-q)=p^3-q^3$:
\begin{equation}
\sum_iN_i\partial_iS=-\frac{\nu\lambda}{6D}\sum_i\left(u_i^3-u_{i-1}^3\right)=0 .
\label{cubic}
\end{equation}
Hence $\partial_tP=0$ for every $\lambda$.

This result carries over to the slopes alone. Take the mean height $H$ and the slopes as coordinates, a linear change with constant Jacobian. The drift, the noise strength and $P$ do not depend on $H$, so all terms with $\partial_H$ vanish, and what is left is the Fokker--Planck equation of the slopes.

\subsection{Why this is the only stationary law}

Let $E=\sum_iu_i^2$, so that $\partial_iE=-(2/a)(u_i-u_{i-1})$ and $\partial_i^2E=4/a^2$. The mean rate of change of $E$ from a given configuration is
\begin{align}
\mathcal{L}E&=\sum_i(A_i+N_i)\partial_iE+\frac{D}{a}\sum_i\partial_i^2E\nonumber\\
&=-\frac{2\nu}{a^2}\sum_i(u_i-u_{i-1})^2+\frac{4DN}{a^3}.
\end{align}
The $N_i$ term dropped out by the same sum of cubes as in (\ref{cubic}). Because the slopes have zero sum, their Fourier expansion starts at the longest wave, and $\sum_i(u_i-u_{i-1})^2\ge4\sin^2(\pi/N)E$. Thus
\begin{equation}
\mathcal{L}E\le-\frac{8\nu}{a^2}\sin^2\!\left(\frac{\pi}{N}\right)E+\frac{4DN}{a^3}.
\end{equation}
The slopes cannot run away to infinity in finite time, and large slopes are pulled back. The noise acts in every direction allowed by $\sum_iu_i=0$, so from any start every open region of slope space is reached with positive probability. Two distinct stationary laws would have to contain components living on disjoint regions, which this excludes. With the inward pull, the standard convergence theorem for such diffusions then brings any initial slope distribution to (\ref{gauss}).

\subsection{The cancellation depends on the discretization}

The centred choice $N_i^{\rm c}=(\lambda/8)(u_i+u_{i-1})^2$ has the same smooth limit. Here $u_i+u_{i-1}=(h_{i+1}-h_{i-1})/a$ does not contain $h_i$, so $\partial_iN_i^{\rm c}=0$. But $(p+q)^2(p-q)=p^3-q^3+pq(p-q)$, and (\ref{two}) leaves
\begin{equation}
\partial_tP=-\frac{\nu\lambda}{8D}\,P\sum_iu_iu_{i-1}(u_i-u_{i-1}),
\end{equation}
which is nonzero for general slopes. With this stencil the Gaussian law is not stationary at finite $a$.

\section{Second derivation: a flow in Fourier space}

Keep $x$ continuous but retain only the wavenumbers $k=2\pi n/L$, $n=1,\dots,M$. Let $\varphi_j$ be the orthonormal functions $\sqrt{2/L}\cos kx$ and $\sqrt{2/L}\sin kx$, with $k_j$ the wavenumber of $\varphi_j$, and write $h=H+\sum_jc_j\varphi_j$. Projecting (\ref{kpz}) on $\varphi_j$ gives
\begin{equation}
\dot c_j=-\nu k_j^2c_j+V_j(c)+\eta_j,\qquad
V_j=\frac{\lambda}{2}\int_0^L\varphi_j(h')^2dx,
\end{equation}
with $\langle\eta_j(t)\eta_l(t')\rangle=2D\delta_{jl}\delta(t-t')$. The weight (\ref{gauss}) has $S=(\nu/2D)\sum_jk_j^2c_j^2$: the amplitudes are independent Gaussians of variance $D/(\nu k_j^2)$.

Instead of following the density, follow the average of an arbitrary smooth function $f(c)$ that vanishes at large $|c|$. If the amplitudes have the Gaussian law at some instant, then at that instant
\begin{equation}
\frac{d\langle f\rangle}{dt}=\sum_j\left\langle-\nu k_j^2c_j\,\partial_jf+D\,\partial_j^2f\right\rangle
+\Big\langle\sum_jV_j\,\partial_jf\Big\rangle,
\label{weak}
\end{equation}
where now $\partial_j=\partial/\partial c_j$. Integration by parts against the Gaussian gives $\langle c_jg\rangle=(D/\nu k_j^2)\langle\partial_jg\rangle$. With $g=\partial_jf$ the first average vanishes mode by mode.

The second average is the rate of change of $\langle f\rangle$ when each configuration is carried along by the noiseless flow $dc_j/d\tau=V_j(c)$. This flow has two properties.

It conserves $S$. Since $h''=-\sum_jk_j^2c_j\varphi_j$,
\begin{equation}
\frac{dS}{d\tau}=\frac{\nu}{D}\sum_jk_j^2c_jV_j
=-\frac{\nu\lambda}{2D}\int_0^Lh''(h')^2dx
=-\frac{\nu\lambda}{6D}\int_0^L\frac{d}{dx}(h')^3dx=0 .
\label{energy}
\end{equation}
Discarding the components of $(h')^2$ beyond the cutoff does no harm, because $h''$ has no such components.

It also conserves volume. From $\partial_jh'=\varphi_j'$,
\begin{equation}
\sum_j\partial_jV_j=\lambda\int_0^L\sum_j\varphi_j\varphi_j'\,h'\,dx
=\frac{\lambda}{2}\int_0^L\Big(\sum_j\varphi_j^2\Big)'h'\,dx=0,
\end{equation}
because the cosine and sine of each wavenumber together give $\varphi_{\cos}^2+\varphi_{\sin}^2=2/L$, a constant.

Conservation of $S$ keeps each trajectory on a bounded ellipsoid, so the flow map $\Phi_\tau$ exists for all $\tau$. Substituting $c'=\Phi_\tau(c)$, with unit Jacobian and $S(c)=S(c')$,
\begin{equation}
\int f(\Phi_\tau(c))\,e^{-S(c)}dc=\int f(c')\,e^{-S(c')}dc' .
\end{equation}
The right side does not depend on $\tau$. Its derivative at $\tau=0$ is the second average in (\ref{weak}), up to normalization, so that average is zero. Since $f$ is arbitrary, the Gaussian law is stationary. In this picture the nonlinearity moves configurations along surfaces of constant $S$ without compressing them.

\subsection{Why one dimension matters}

For a surface $h(x,y)$ with nonlinearity $(\lambda/2)|\nabla h|^2$ and the same type of cutoff, volume is still conserved by the same pairing of cosines and sines. The integral in (\ref{energy}) becomes $\int|\nabla h|^2\nabla^2h$, which is no longer a total derivative. Take $h=\cos x+\cos y+\cos(x+y)$ on a square of side $2\pi$. Then
\begin{equation}
\nabla^2h=-\cos x-\cos y-2\cos(x+y),
\end{equation}
and $|\nabla h|^2$ contains $2\sin x\sin(x+y)=\cos y-\cos(2x+y)$ and its partner with $x$ and $y$ exchanged. The products $-\cos^2y$ and $-\cos^2x$ each average to $-1/2$, and all other products average to zero. The integral is $-(2\pi)^2=-39.5$. The Gaussian law is therefore not preserved, and the result does not transfer to the top surface of a deposited or etched film with this isotropic nonlinearity. An exception is the anisotropic term $h_x^2-h_y^2$: integration by parts gives $\int h_x^2h_{yy}=-2\int h_xh_yh_{xy}=\int h_y^2h_{xx}$, the remaining products are total derivatives, and $S$ is conserved.

\section{What each derivation assumes}

As written, both derivations assume a periodic one-dimensional front, constant coefficients, and Gaussian noise that is white in time, uncorrelated between different points, of uniform strength and independent of the slope. Not all of this is needed: on the lattice, $\nu$ and $D$ may vary from site to site at fixed ratio $\nu/D$, since the linear currents cancel site by site, whereas a site-dependent $\lambda$ spoils the cancellation. Both use the same two facts: the nonlinear drift has zero divergence, and it does not change $S$.

They differ in how the cutoff enters. The lattice argument needs a stencil for which both sums in (\ref{two}) vanish. Stencil (\ref{lattice}) has this property and the centred one does not. It is not the only choice: with $F_i=u_i^2+u_iu_{i-2}+u_{i-2}^2$, the wider stencil $N_i=(\lambda/12)(F_{i+1}+F_i)$ has the same smooth limit, and $\sum_iN_i(u_i-u_{i-1})=(\lambda/12)\sum_iF_i(u_i-u_{i-2})=0$ by the same sum of cubes, while $\partial_iN_i=(\lambda/12a)(u_{i+1}-2u_i+2u_{i-1}-u_{i-2})$ sums to zero around the ring. The lattice argument is local: it shows which currents cancel at each site and which one survives. The Fourier argument needs the same cutoff applied to $h$ inside the nonlinear term and to the projection of that term. A smooth filter $w(k)$ used in both places works as well as the sharp one, but a filter in one place only does not conserve $S$. The argument does not depend on the square. Put any smooth function $g(h')$ in place of $(\lambda/2)(h')^2$. Then $dS/d\tau=-(\nu/D)\int_0^Lh''g(h')\,dx$, still the integral of a total derivative, and the divergence is $\frac12\int_0^L(\sum_j\varphi_j^2)'g'(h')\,dx=0$. More generally, the argument applies to any added drift that conserves $S$ and volume and whose flow exists for all times.

\section{Irreversibility in the stationary state}

The surviving current breaks detailed balance, except on the smallest ring. At $N=3$ the zero sum of the slopes makes all $N_i$ equal, so the nonlinearity moves only the mean height and the slopes stay reversible; likewise $V_j=0$ for the Fourier cutoff $M=1$. For a stationary diffusion with drift $F_i$, the time-reversed process has drift $-F_i+2(D/a)\partial_i\ln P$. On the lattice,
\begin{equation}
-(A_i+N_i)-\frac{2D}{a}\partial_iS=-(A_i+N_i)+2A_i=A_i-N_i .
\end{equation}
Time reversal thus changes $\lambda$ into $-\lambda$. The further replacement $h\to-h$ restores the original equation, because $A_i$ is odd in $h$ and $N_i$ is even.

A correlation between an odd and an even quantity shows the asymmetry. Consider
\begin{equation}
R=\frac{d}{dt}\Big[\langle u_1^2(0)u_0(t)\rangle-\langle u_0(0)u_1^2(t)\rangle\Big]_{t=0^+}.
\end{equation}
The linear parts vanish, being averages of odd functions. The nonlinear parts are opposite, because $\langle\sum_iN_i\partial_i(u_0u_1^2)\rangle=0$, so $R=2\langle u_1^2(N_1-N_0)\rangle/a$. For $N=4$, where $u_{-1}=u_3$,
\begin{equation}
R=\frac{\lambda}{3a}\left\langle u_1^2\left(u_1^2+u_1u_0-u_0u_3-u_3^2\right)\right\rangle
=\frac{\lambda}{3a}\left(2p^2+2pq-4q^2\right),
\end{equation}
by Gaussian pairing, with $p=\langle u_i^2\rangle$ and $q=\langle u_iu_j\rangle$ for $i\neq j$. Let $s=D/(\nu a)$. The slopes are independent Gaussians of variance $s$ conditioned on zero sum, which is the same as subtracting their mean, so
\begin{equation}
p=s\left(1-\frac1N\right),\qquad q=-\frac{s}{N}.
\label{cov}
\end{equation}
At $N=4$ the bracket is $s^2/2$ and $R=\lambda s^2/(6a)$, which is nonzero. For larger $N$ the same pairing holds with $u_{N-1}$ in place of $u_3$; the bracket is $2(p-q)(p+2q)=2s^2(1-3/N)$, so $R=(2\lambda s^2/3a)(1-3/N)\neq0$ for every $N\ge4$.

\section{Roughness and speed}

From (\ref{cov}), the height difference over $n$ cells, $x=na$, has variance
\begin{equation}
G(x)=a^2\left[np+n(n-1)q\right]=a^2sn\left(1-\frac nN\right)
=\frac D\nu\,x\left(1-\frac xL\right).
\label{diff}
\end{equation}
Let $W^2$ be the mean square height about the instantaneous mean. It is half the average of $G$ over all pairs of sites:
\begin{align}
W^2&=\frac{Da}{2\nu N}\sum_{n=0}^{N-1}n\left(1-\frac nN\right)
=\frac{Da}{2\nu N}\left[\frac{N(N-1)}2-\frac{(N-1)(2N-1)}6\right]\nonumber\\
&=\frac{Da}{12\nu}\,\frac{N^2-1}{N}=\frac{DL}{12\nu}\left(1-\frac1{N^2}\right).
\label{width}
\end{align}
Neither quantity contains $\lambda$. The speed does. Since $\sum_iA_i=0$, the mean speed in excess of the flat front is
\begin{equation}
\langle N_i\rangle=\frac\lambda6(2p+q)=\frac{\lambda s}{3}\left(1-\frac{3}{2N}\right)
=\frac{\lambda D}{3\nu a}-\frac{\lambda D}{2\nu L}.
\label{speed}
\end{equation}
The first term depends on the cutoff and diverges as $a\to0$. The Fourier cutoff gives
\begin{equation}
\frac{\lambda}{2L}\,2M\,\frac D\nu=\frac{\lambda D}{2\nu}\,\frac{2M+1}{L}-\frac{\lambda D}{2\nu L},
\end{equation}
with the same finite-size term when the number of modes per length, $(2M+1)/L$, is held fixed.

\section{Example: the edge of a film etched sideways}

A sacrificial silicon-oxide film of thickness $b=10$ nm is etched sideways under a mask in dilute HF, at a rough typical rate $v=1$ nm/s. If the edge advances at speed $v$ along its local normal, its speed along the mean direction is $v\sqrt{1+(h')^2}\simeq v+v(h')^2/2$, so $\lambda=v$. The other parameters are chosen for illustration. Let curvature change the local speed by $v\ell h''$, with a smoothing length $\ell=2$ nm; then $\nu=v\ell=2$ nm$^2$/s. The etch rate varies by 40\% rms between patches of size $\xi=5$ nm. A patch acts for a time $\xi/v$, and the edge averages over $b/\xi$ patches through the thickness, so
\begin{equation}
2D=(0.4\,v)^2\,\xi\,\frac{\xi}{v}\,\frac{\xi}{b}=0.16\times5\times5\times0.5=2\ \mathrm{nm^3/s}.
\end{equation}
With $L=400$ nm and $a=20$ nm, $N=20$, $D/\nu=0.5$ nm and $s=0.025$, so by (\ref{cov}) the rms slope is $\sqrt p=0.15$. Equation (\ref{width}) gives
\begin{equation}
W^2=\frac{0.5\times400}{12}\left(1-\frac1{400}\right)=16.6\ \mathrm{nm^2},\qquad W=4.1\ \mathrm{nm},
\end{equation}
or $3W=12$ nm. At 100 nm, (\ref{diff}) gives $G=0.5\times100\times0.75=37.5$ nm$^2$. The excess speed (\ref{speed}) is $0.00833-0.00063=0.0077$ nm/s, or 0.8\% of $v$; this value depends on the chosen cell length $a$.

As a test, 4000 fronts with $\lambda=v$ and 4000 with $\lambda=0$ were integrated from a flat start for 7200 s and then for a further 1600 s. The other parameters were the same, and the two sets had independent noise. At the end $W^2$ was $16.5\pm0.2$ nm$^2$ for KPZ and $16.7\pm0.2$ nm$^2$ for $\lambda=0$, where the uncertainties are standard errors. The KPZ excess speed over the last 1600 s was $0.00772\pm0.00004$ nm/s. The height skewness was $-0.010\pm0.010$, consistent with the zero of a Gaussian law.

The relaxation does depend on $\lambda$. In the linear case $A_i=\nu(h_{i+1}-2h_i+h_{i-1})/a^2$, so wave $n$ decays at the rate $r_n=(4\nu/a^2)\sin^2(\pi n/N)$, and $1/r_1=2043$ s. The correlation of the longest wave with itself 1600 s later is then $e^{-1600/2043}=0.457$; the simulation with $\lambda=0$ gave $0.446\pm0.010$. With $\lambda=v$ it was $0.351\pm0.010$. At these parameters the nonlinearity speeds up the loss of memory while leaving the roughness unchanged within the error. The size of the effect is not converged in the cell length, since $a=20$ nm exceeds the nonlinear length $\nu^3/(\lambda^2D)=8$ nm: with white noise the correlation is about 0.3 at $a=5$ nm, uncertain by some 0.03, while the linear value stays near 0.455.

\subsection{What the model leaves out}

For $W$ measured about the mean height, the largest correction found comes from the periodic closure. A window cut from a much longer front has no such closure. If the longer front is itself stationary, $G=(D/\nu)|x|$, and since $\sum_{ij}|i-j|=N(N^2-1)/3$,
\begin{equation}
W_{\rm open}^2=\frac{Da}{2\nu N^2}\,\frac{N(N^2-1)}3=\frac{Da}{6\nu}\,\frac{N^2-1}{N}=2W^2 .
\end{equation}
For a 400 nm window this raises $W$ from 4.1 to 5.8 nm. It takes longer than 7200 s to reach this value from a flat start: in the linear theory, waves much longer than 400 nm are then still below their stationary variance, and the window shows $W=4.8$ nm at 7200 s and 5.5 nm at ten times that. With $\lambda=v$ the approach should be faster, since the nonlinearity speeds up the relaxation of long waves. Much of this roughness is a tilt of the window. Measured about a fitted straight line instead of the mean, the stationary window gives $W^2\simeq DL/(15\nu)$, or $W=3.6$ nm, below the ring value; in the linear theory it is already 3.6 nm at 7200 s.

The patches are fixed in the film, so the noise has a memory. Treat it as exponential with time $\tau_c=\xi/(2v)=2.5$ s and unchanged total strength. In the linear theory a wave of decay rate $r$ then has variance
\begin{equation}
\int\frac{d\omega}{2\pi}\,\frac{2D}{(r^2+\omega^2)(1+\omega^2\tau_c^2)}=\frac{D}{r(1+r\tau_c)},
\end{equation}
instead of $D/r$. At $a=20$ nm this lowers $W^2$ by 0.7\% and the slope variance by 2.5\%; at $a=5$ nm the losses are 2.2\% and 26\%, so white-noise results at that cell length are only indicative. The estimate treats the noise as a function of time alone and misses that the edge lingers in slow patches. On a lattice with $a=\xi=5$ nm, patches fixed in the film lower the mean speed by about 0.055 nm/s compared with patches renewed after each time $\xi/v$. This is of opposite sign to the excess speed (\ref{speed}) and larger: seven times its value at $a=20$ nm, and 1.7 times its value of 0.033 nm/s at $a=5$ nm. Their effect on $G$ at 40 nm is small, a rise of a few percent that is barely resolved statistically. The next slope term, $-v(h')^4/8$, has, for a Gaussian slope of variance $p$, a mean equal to $3p/4=1.8\%$ of $vp/2$; relative to the lattice speed (\ref{speed}) it is 1 to 3\%, depending on the stencil. With the Fourier cutoff this term changes the speed but not the stationary law, since that derivation holds for any smooth function of $h'$. The lattice derivation does not cover it: the simple two-slope quartic stencils do not keep the Gaussian law at finite $a$. Other corrections of the same order do lie outside the proof. For motion along the normal the curvature term is $\nu h''/(1+(h')^2)$; at $\lambda=0$ it raises the slope variance and $W^2$ by a fraction close to $s$, 2.5\% at $a=20$ nm and 10\% at $a=5$ nm. The noise also depends on the slope: for isotropic patches its strength $D$ is multiplied by $\sqrt{1+(h')^2}$, so its amplitude is multiplied by $(1+(h')^2)^{1/4}$. With these terms and with the memory of the noise, the law (\ref{gauss}) is an approximation.

Differences across the film thickness relax in about $b^2/(\pi^2\nu)=5$ s, against 50 s for the fastest lattice wave at $a=20$ nm. This supports a one-dimensional description of the long waves only: the fastest wave relaxes in 12.5 s at $a=10$ nm and in 3.1 s at $a=5$ nm, and the nonlinear length of 8 nm is below $b$. In a linear estimate with wavenumbers up to $\pi/\xi$, the lowest mode across the thickness, $\cos(\pi z/b)$, adds 0.015 to 0.028 nm/s to the speed through its slope in $z$, two to four times the excess speed above. It also adds 0.6 to 1.1 nm$^2$ to $W^2$ at a face of the film. The lower values include the noise memory $\tau_c$. After 7200 s, an undercut of 7.2 $\mu$m, the longest wave is within 0.1\% of its stationary variance in the linear theory. Take six HF molecules consumed per SiO$_2$ unit and an oxide density of about 2.2 g/cm$^3$. For 3 mol/L HF and a rough bulk diffusivity of $10^{-9}$ m$^2$/s, steady diffusion along the undercut lowers the acid concentration at the edge by about 0.05\%. Slower diffusion in the narrow gap would raise this in inverse proportion to the diffusivity.

The value of $W$ is a property of the chosen parameters, not a measured edge roughness. It scales as $\sqrt{D/\nu}$, so at fixed $\nu$ it is proportional to the assumed spread of the etch rate, which is uncertain for a real film. The remaining values are in the numerical output.

\section*{Table of computed values}
\begin{verbatim}
etch rate v = lambda: 1.00 nm/s; film thickness: 10.0 nm
smoothing length: 2.0 nm; patch size: 5.0 nm
relative rms spread of patch etch rate: 0.40
ring length L: 400 nm; cell a: 20 nm; cells N: 20
smoothing coefficient nu: 2.000 nm^2/s
noise strength D: 1.000 nm^3/s; D/nu: 0.500 nm
nonlinear length nu^3/(lambda^2 D): 8.00 nm
infinitely long front: slope variance D/(nu a): 0.02500; rms slope: 0.1581
W^2 predicted: 16.625 nm^2; W: 4.077 nm
three-sigma edge roughness 3W: 12.23 nm
W^2 simulated, KPZ: 16.496 +- 0.172 nm^2
W^2 simulated, lambda=0: 16.732 +- 0.170 nm^2
squared height difference at 100 nm: 37.500 nm^2
  same, KPZ simulation: 37.229 +- 0.371 nm^2
excess speed predicted: 0.007708 nm/s
  same, KPZ simulation: 0.007715 +- 0.000035 nm/s
finite-size part of excess speed: -6.250e-04 nm/s
height skewness, KPZ simulation: -0.0099 +- 0.0096
slope kurtosis, KPZ simulation (Gaussian 3): 2.9724
simulated fronts: 4000; time step: 8 s
linear relaxation time of longest wave: 2043.2 s
longest-wave correlation after 1600 s, by case:
  lambda=0, formula: 0.4570
  lambda=0, simulation: 0.4458 +- 0.0102
  KPZ, simulation: 0.3505 +- 0.0102
time asymmetry of slope correlation, 4 cells: 5.208e-06 1/s
2D integral of |grad h|^2 lap h, test surface: -39.478
neglected quartic slope term / quadratic, infinitely long front: 1.88 %
noise correlation time: 2.50 s
  linear estimate, loss of W^2: 0.70 %
  linear estimate, loss of slope variance: 2.54 %
open window of length L: W^2 33.250 nm^2, W 5.766 nm
relaxation time across film thickness: 5.07 s
fastest lattice relaxation time: 50.0 s
etch time: 7200 s; undercut: 7.20 um
linear unfinished part of longest wave: 0.087 %
HF diffusivity (rough): 1.0e-09 m^2/s; HF: 3.0 mol/L
relative HF depletion at the front: 0.053 %
\end{verbatim}
